# Does a photoelectric threshold prove that light is quantised?: a numerical check

```python
"""
Result under test: a CLASSICAL light wave acting on QUANTISED electrons gives
a frequency threshold and an excitation rate proportional to intensity.
For direct bands the derived absorption coefficient is
  alpha = pi e^2 M^2 sum(rho_r) / (eps0 n c m0^2 omega),
  rho_r = (2 m_r/hbar^2)^(3/2) sqrt(hbar omega - E_g) / (2 pi^2),
with M^2 = m0 E_P/6 (angle-averaged squared momentum matrix element),
m_r the reduced electron-hole mass, n the refractive index, E_P the Kane energy.
It is compared with real-time integration of the driven two-level equations.
A quantised mode with two detectors shows which counts do reveal photons.
Material numbers are rough typical values for InP at room temperature.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

e, hbar, m0, c, eps0 = sc.e, sc.hbar, sc.m_e, sc.c, sc.epsilon_0
hbar_eVfs = hbar / e * 1e15

# Rough InP parameters and chosen device parameters
gap = 1.34                 # eV
kane = 20.0                # eV
index = 3.4
eps_static = 12.5
m_el, m_hh, m_lh = 0.08, 0.60, 0.10
split_off = 0.11           # eV
lattice = 0.59e-9          # m
urbach = 0.010             # eV
gap_drift = 0.35e-3        # eV/K, magnitude
temperature = 300.0        # K
power, spot, thickness = 1e-6, 50e-6, 2e-6
bias_field = 5e6           # V/m
drift_speed = 1e5          # m/s
reduced = {"hh": m_el*m_hh/(m_el+m_hh), "lh": m_el*m_lh/(m_el+m_lh)}
M_squared = m0 * kane * e / 6


def photon_eV(wavelength):
    return sc.h * c / wavelength / e


E870, E980 = photon_eV(870e-9), photon_eV(980e-9)


def sin2(x):
    return math.sin(math.pi * x)**2


def excited(splitting, omega, interband, duration, dt=0.1,
            intraband=0.0, envelope=sin2):
    """Upper-level population after a classical pulse (angular rates)."""
    splitting = np.atleast_1d(splitting)
    lower = np.ones(len(splitting), complex)
    upper = np.zeros(len(splitting), complex)
    phase = np.exp(-1j * splitting * dt)
    for m in range(int(round(duration / dt))):
        t = (m + 0.5) * dt
        a = interband * envelope(t/duration) * math.cos(omega*t) * dt
        co, si = math.cos(a), math.sin(a)
        lower, upper = co*lower - 1j*si*upper, co*upper - 1j*si*lower
        upper = upper * phase
        if intraband:
            t += 0.5 * dt
            b = intraband * envelope(t/duration) * math.cos(omega*t) * dt
            upper = upper * np.exp(-1j * b)
    return np.abs(upper)**2


def pulse_run(E_photon, intensity, duration):
    """Sum over all wavevectors; intensity is the peak value in W/m^2."""
    omega = E_photon * e / hbar
    A0 = math.sqrt(2*intensity/(index*c*eps0)) / omega
    rabi = e * A0 * math.sqrt(M_squared) / (m0 * hbar) * 1e-15
    pairs = energy = 0.0
    for name, mr in reduced.items():
        kmax = math.sqrt(2*mr*m0*0.6*e) / hbar
        k = np.linspace(0, kmax, 900)
        excess = (hbar*k)**2 / (2*mr*m0) / e
        prob = excited((gap+excess)/hbar_eVfs, omega*1e-15, rabi, duration)
        weight = k**2 / math.pi**2 * (k[1]-k[0]) * prob
        pairs += weight.sum()
        energy += (weight * (gap+excess)).sum()
        if name == "hh":
            electron = (weight*excess).sum()/weight.sum() * mr/m_el
    fluence = intensity * duration * 1e-15 * 3/8
    return {"pairs": pairs, "alpha": energy*e/fluence,
            "per_pair": energy/pairs, "electron": electron,
            "yield": pairs/fluence}


def joint_density(mr, root_energy_eV):
    return (2*mr*m0/hbar**2)**1.5 * root_energy_eV*math.sqrt(e)/(2*math.pi**2)


def alpha_from_density(E_photon, density):
    omega = E_photon * e / hbar
    return math.pi*e**2*M_squared*density/(eps0*index*c*m0**2*omega)


def alpha_branch(E_photon, mr):
    root = math.sqrt(max(E_photon-gap, 0.0))
    return alpha_from_density(E_photon, joint_density(mr, root))


def alpha_formula(E_photon):
    return sum(alpha_branch(E_photon, mr) for mr in reduced.values())


# Angular averages from numerically diagonalised spin-orbit states
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = [np.kron(-1j*levi[i], np.eye(2)) for i in range(3)]
S = [np.kron(np.eye(3), pauli[i]/2) for i in range(3)]
Jz = L[2] + S[2]
_, states = np.linalg.eigh(sum(L[i]@S[i] for i in range(3)) + 0.01*Jz@Jz)
band_states = {"lh": states[:, 2:4], "hh": states[:, 4:6]}


def angular_weight(name, cosine):
    """Squared matrix element per spin in units of P^2; k is along z."""
    pol = np.array([math.sqrt(1-cosine**2), 0, cosine])
    amp = np.einsum("i,isn->sn", pol, band_states[name].reshape(3, 2, 2))
    return np.sum(np.abs(amp)**2) / 2


nodes, node_weights = np.polynomial.legendre.leggauss(8)
average, average_two = {}, {}
for name in reduced:
    w = np.array([angular_weight(name, x) for x in nodes])
    average[name] = np.sum(node_weights*w)/2
    average_two[name] = np.sum(node_weights*w*nodes**2)/2
    assert abs(average[name]*m0*kane*e/2 / M_squared - 1) < 1e-10

# Classical-field simulation against the derived absorption
weak = 1e9                 # W/m^2
energies = np.array([1.40, E870, 1.45])
runs = [pulse_run(E, weak, 400.0) for E in energies]
for E, run in zip(energies, runs):
    assert abs(run["alpha"]/alpha_formula(E) - 1) < 0.01
main = runs[1]
slope, offset = np.polyfit(
    energies, [(r["alpha"]*E)**2 for r, E in zip(runs, energies)], 1)
intercept = -offset / slope
assert abs(intercept - gap) < 1e-3
below = pulse_run(E980, weak, 400.0)
ratio_long = below["yield"] / main["yield"]
assert ratio_long < 1e-5
ratio_short = (pulse_run(E980, weak, 50.0)["yield"]
               / pulse_run(E870, weak, 50.0)["yield"])
assert ratio_short > 0.01
fourfold = pulse_run(E870, 4*weak, 400.0)
linearity = fourfold["pairs"] / main["pairs"]
assert abs(linearity - 4) < 0.02
electron_formula = reduced["hh"]/m_el * (E870-gap)
assert abs(main["electron"] - electron_formula) < 1e-3
assert abs(fourfold["electron"] - main["electron"]) < 2e-4
assert abs(main["per_pair"] - E870) < 1e-3
prompt = pulse_run(E870, weak, 100.0)["alpha"] / alpha_formula(E870)
assert abs(prompt - 1) < 0.03
saturation = pulse_run(E870, 1e12, 400.0)["yield"] / main["yield"]
assert saturation < 0.95

# Two-quantum transition in a classical field, single wavevector
w2, inter, intra, T2 = 1.9, 0.01, 0.05, 400.0
p_two = excited(2*w2, w2, inter, T2, 0.05, intra)[0]
p_two_formula = (inter/2 * intra/2 / w2 * 3*T2/8)**2
assert abs(p_two/p_two_formula - 1) < 0.02
root2 = math.sqrt(2)
p_two_double = excited(2*w2, w2, inter*root2, T2, 0.05, intra*root2)[0]
two_scaling = p_two_double / p_two
assert abs(two_scaling - 4) < 0.08

# Quantised mode and two detectors, counter-rotating terms kept
N, g, t_det = 40, 1e-4, 200.0
a = np.diag(np.sqrt(np.arange(1, N)), 1)
one = np.eye(2)
flip, up = np.array([[0, 1], [1, 0]]), np.diag([0, 1])
H = (np.kron(a.T@a, np.eye(4))
     + np.kron(np.eye(N), np.kron(up, one) + np.kron(one, up))
     + g*np.kron(a+a.T, np.kron(flip, one) + np.kron(one, flip)))
levels, vectors = np.linalg.eigh(H)
U = (vectors*np.exp(-1j*levels*t_det)) @ vectors.T


def detector_counts(mode_amplitudes):
    start = np.kron(mode_amplitudes, [1, 0, 0, 0])
    p = np.sum(np.abs((U@start).reshape(N, 2, 2))**2, axis=0)
    return np.array([p[1, 0]+p[1, 1], p[0, 1]+p[1, 1], p[1, 1]])


fock = [detector_counts(np.eye(N)[n]) for n in range(N)]
coherent_amp = np.array([math.exp(-0.5)/math.sqrt(math.factorial(n))
                         for n in range(N)])
counts = {"one photon": fock[1], "five photons": fock[5],
          "coherent": detector_counts(coherent_amp),
          "thermal": sum(0.5**(n+1)*fock[n] for n in range(N))}
joint = {key: v[2]/(v[0]*v[1]) for key, v in counts.items()}
classical_single = excited(1.0, 1.0, 2*g, t_det, 0.05,
                           envelope=lambda x: 1.0)[0]
for key, mean in (("one photon", 1), ("five photons", 5),
                  ("coherent", 1), ("thermal", 1)):
    assert abs(counts[key][0]/(mean*classical_single) - 1) < 0.02
assert joint["one photon"] < 1e-3
for key, value in (("five photons", 0.8), ("coherent", 1), ("thermal", 2)):
    assert abs(joint[key]/value - 1) < 0.03

# Device numbers
alpha = alpha_formula(E870)
area = math.pi*spot**2/4
intensity = power/area


def current(E_photon, absorption):
    return power/E_photon * (1-math.exp(-absorption*thickness))


photo = current(E870, alpha)
collect_time = E870*e/(intensity*lattice**2)
event_interval = e/photo

# Electron-hole attraction: continuum enhancement of absorption
def sommerfeld(x):
    return 2*math.pi*x/(1-math.exp(-2*math.pi*x))


rydberg = sc.value("Rydberg constant times hc in eV")
binding = {b: rydberg*mr/eps_static**2 for b, mr in reduced.items()}
strength = {b: math.sqrt(binding[b]/(E870-gap)) for b in reduced}
x = strength["hh"]
r0, r1 = 1e-6, 300.0
sol = solve_ivp(lambda r, y: [y[1], -(1+2*x/r)*y[0]], (r0, r1),
                [r0, 1-2*x*r0], method="DOP853", rtol=1e-9, atol=1e-12)
wave = math.sqrt(1+2*x/r1)
amplitude2 = wave*sol.y[0, -1]**2 + sol.y[1, -1]**2/wave
assert abs(1/amplitude2/sommerfeld(x) - 1) < 0.01
alpha_coulomb = sum(alpha_branch(E870, mr)*sommerfeld(strength[b])
                    for b, mr in reduced.items())

# Static bias field: Franz-Keldysh tail without electron-hole attraction,
# which would raise it several-fold
def airy_density(eta):
    ai, aip, _, _ = airy(eta)
    return aip**2 - eta*ai**2


assert abs(quad(lambda y: airy(y)[0]**2, 2.0, 15.0)[0]
           / airy_density(2.0) - 1) < 1e-6
assert abs(math.pi*airy_density(-200.0)/math.sqrt(200.0) - 1) < 0.01


def field_energy(mr):
    return ((e*bias_field*hbar)**2/(2*mr*m0))**(1/3)/e


def alpha_field(E_photon):
    total = 0.0
    for mr in reduced.values():
        th = field_energy(mr)
        root = math.pi*math.sqrt(th)*airy_density((gap-E_photon)/th)
        total += alpha_from_density(E_photon, joint_density(mr, root))
    return total


tail = alpha_field(E980)

# Nonparabolic conduction band, heavy-hole branch
bend = (1-m_el)**2/gap
mass_ratio = m_el/m_hh
T_band = brentq(lambda T: (math.sqrt(1+4*bend*T)-1)/(2*bend)
                + mass_ratio*T - (E870-gap), 0, 1)
T_par = (E870-gap)/(1+mass_ratio)
nonparabolic = (math.sqrt(T_band/T_par)*(1+mass_ratio)
                / (1/math.sqrt(1+4*bend*T_band)+mass_ratio))

# Two-quantum absorption coefficient below the gap (order of magnitude)
omega980 = E980*e/hbar
A_unit = math.sqrt(2/(index*c*eps0))/omega980   # for 1 W/m^2
beta = 0.0
for name, mr in reduced.items():
    k2 = 2*mr*m0*(2*E980-gap)*e/hbar**2
    F2D2 = ((e*A_unit/(2*m0))**2 * m0*kane*e/2 * average_two[name]
            * (e*A_unit*hbar/(2*mr*m0))**2 * k2)
    rate = (2*math.pi/hbar*F2D2/(E980*e)**2
            * joint_density(mr, math.sqrt(2*E980-gap)))
    beta += rate*2*E980*e

# Interband tunnelling through the gap, two-band complex dispersion
m_tun = reduced["lh"]*m0
action = quad(lambda E: 2*math.sqrt(m_tun*e*max(gap**2-4*E**2, 0)/gap)
              / hbar/bias_field, -gap/2, gap/2)[0]
action_formula = (math.pi*math.sqrt(m_tun)*(gap*e)**1.5
                  / (2*hbar*e*bias_field))
assert abs(action/action_formula - 1) < 1e-5
density = photo/e*(thickness/drift_speed)/(area*thickness)
k_el = math.sqrt(2*reduced["hh"]*m0*(E870-gap)*e)/hbar
light_ratio = index*2*math.pi/870e-9/k_el

print(f"Gap {gap:.2f} eV; Kane energy {kane:.0f} eV; index {index:.1f}")
print(f"Masses e, hh, lh: {m_el:.2f}, {m_hh:.2f}, {m_lh:.2f} m0")
print(f"Reduced masses hh, lh: {reduced['hh']:.4f}, {reduced['lh']:.4f} m0")
print(f"Angular averages hh, lh: {average['hh']:.4f}, {average['lh']:.4f} P^2")
print(f"Threshold wavelength: {sc.h*c/(gap*e)*1e9:.0f} nm")
print(f"hbar*omega at 870 nm: {E870:.4f} eV")
print(f"hbar*omega at 980 nm: {E980:.4f} eV")
print(f"Excess energy at 870 nm: {(E870-gap)*1e3:.1f} meV")
print(f"Test pulse: 400 fs, peak {weak/1e4:.1e} W/cm2")
print(f"Absorption 870 nm, simulated: {main['alpha']/100:.0f} cm^-1")
print(f"Absorption 870 nm, formula: {alpha/100:.0f} cm^-1")
for name, mr in reduced.items():
    print(f"  {name} part: {alpha_branch(E870, mr)/100:.0f} cm^-1")
print(f"Threshold from simulated spectrum: {intercept:.4f} eV")
print(f"Yield 980/870 nm, 400 fs pulse: {ratio_long:.1e}")
print(f"Yield 980/870 nm, 50 fs pulse: {ratio_short:.3f}")
print(f"Pairs at fourfold / single intensity: {linearity:.3f}")
print(f"Electron energy, simulated: {main['electron']*1e3:.1f} meV")
print(f"Electron energy, formula: {electron_formula*1e3:.1f} meV")
print(f"Electron energy, 4x intensity: {fourfold['electron']*1e3:.1f} meV")
print(f"Field energy spent per pair: {main['per_pair']:.4f} eV")
print(f"100 fs pulse, absorption / formula: {prompt:.3f}")
print(f"Yield at 1e8 W/cm2 / weak yield: {saturation:.3f}")
print(f"Two-quantum probability / formula: {p_two/p_two_formula:.4f}")
print(f"Two-quantum gain at doubled intensity: {two_scaling:.3f}")
print(f"Single count, classical field: {classical_single:.3e}")
for key in counts:
    print(f"{key}: single {counts[key][0]:.3e}, joint ratio {joint[key]:.3g}")
print(f"Power {power*1e6:.0f} uW; spot {spot*1e6:.0f} um; "
      f"absorber {thickness*1e6:.0f} um")
print(f"Intensity: {intensity/1e4:.4f} W/cm2")
print(f"Absorbed fraction: {1-math.exp(-alpha*thickness):.3f}")
print(f"Photocurrent: {photo*1e6:.3f} uA")
print(f"Responsivity: {photo/power:.3f} A/W")
print(f"Naive collection time, one cell area: {collect_time*1e3:.2f} ms")
print(f"Mean interval between events: {event_interval*1e12:.2f} ps")
print(f"Exciton binding, hh: {binding['hh']*1e3:.1f} meV")
print(f"Absorption with e-h attraction: {alpha_coulomb/100:.0f} cm^-1")
print(f"Responsivity with attraction: {current(E870,alpha_coulomb)/power:.3f} A/W")
print(f"Nonparabolic density factor, hh: {nonparabolic:.3f}")
print(f"Split-off onset above 870 nm: {(gap+split_off-E870)*1e3:.0f} meV")
print(f"Bias field: {bias_field/1e5:.0f} kV/cm")
print(f"Field broadening hh, lh: {field_energy(reduced['hh'])*1e3:.1f}, "
      f"{field_energy(reduced['lh'])*1e3:.1f} meV")
print(f"Field-induced absorption without e-h attraction, 980 nm: {tail/100:.2f} cm^-1")
print(f"Field-tail current without e-h attraction, 980 nm: {current(E980,tail)*1e9:.3f} nA")
print(f"Urbach factor, 980 nm ({urbach*1e3:.0f} meV): "
      f"{math.exp((E980-gap)/urbach):.1e}")
print(f"Thermal energy at {temperature:.0f} K: {sc.k*temperature/e*1e3:.1f} meV")
print(f"Threshold shift for +10 K: "
      f"{sc.h*c/e*(1/(gap-10*gap_drift)-1/gap)*1e9:.1f} nm")
print(f"Two-quantum coefficient, 980 nm: {beta*1e11:.0f} cm/GW")
print(f"Two-quantum absorption, 980 nm: {beta*intensity/100:.1e} cm^-1")
print(f"log10 tunnelling factor: {-action/math.log(10):.0f}")
print(f"Carrier density in transit: {density/1e6:.1e} cm^-3")
print(f"Light / electron wavevector: {light_ratio:.3f}")
print("finished without a failed check")
```

It prints:

```
Gap 1.34 eV; Kane energy 20 eV; index 3.4
Masses e, hh, lh: 0.08, 0.60, 0.10 m0
Reduced masses hh, lh: 0.0706, 0.0444 m0
Angular averages hh, lh: 0.3333, 0.3333 P^2
Threshold wavelength: 925 nm
hbar*omega at 870 nm: 1.4251 eV
hbar*omega at 980 nm: 1.2651 eV
Excess energy at 870 nm: 85.1 meV
Test pulse: 400 fs, peak 1.0e+05 W/cm2
Absorption 870 nm, simulated: 8435 cm^-1
Absorption 870 nm, formula: 8441 cm^-1
  hh part: 5629 cm^-1
  lh part: 2812 cm^-1
Threshold from simulated spectrum: 1.3402 eV
Yield 980/870 nm, 400 fs pulse: 1.8e-07
Yield 980/870 nm, 50 fs pulse: 0.033
Pairs at fourfold / single intensity: 3.997
Electron energy, simulated: 75.3 meV
Electron energy, formula: 75.1 meV
Electron energy, 4x intensity: 75.3 meV
Field energy spent per pair: 1.4253 eV
100 fs pulse, absorption / formula: 0.992
Yield at 1e8 W/cm2 / weak yield: 0.790
Two-quantum probability / formula: 1.0007
Two-quantum gain at doubled intensity: 3.999
Single count, classical field: 3.983e-04
one photon: single 3.999e-04, joint ratio 0.000178
five photons: single 1.998e-03, joint ratio 0.8
coherent: single 3.982e-04, joint ratio 1
thermal: single 3.998e-04, joint ratio 2
Power 1 uW; spot 50 um; absorber 2 um
Intensity: 0.0509 W/cm2
Absorbed fraction: 0.815
Photocurrent: 0.572 uA
Responsivity: 0.572 A/W
Naive collection time, one cell area: 1.29 ms
Mean interval between events: 0.28 ps
Exciton binding, hh: 6.1 meV
Absorption with e-h attraction: 16763 cm^-1
Responsivity with attraction: 0.677 A/W
Nonparabolic density factor, hh: 1.105
Split-off onset above 870 nm: 25 meV
Bias field: 50 kV/cm
Field broadening hh, lh: 23.8, 27.8 meV
Field-induced absorption without e-h attraction, 980 nm: 0.27 cm^-1
Field-tail current without e-h attraction, 980 nm: 0.043 nA
Urbach factor, 980 nm (10 meV): 5.6e-04
Thermal energy at 300 K: 25.9 meV
Threshold shift for +10 K: 2.4 nm
Two-quantum coefficient, 980 nm: 15 cm/GW
Two-quantum absorption, 980 nm: 7.7e-10 cm^-1
log10 tunnelling factor: -162
Carrier density in transit: 1.8e+10 cm^-3
Light / electron wavevector: 0.062
finished without a failed check
```
